# Binding threshold of an atomic-size well and Born scattering in InGaAs: test program

```python
# Result under test: a spherical well of radius a binds a particle of mass m only
# if its depth exceeds Vc = pi^2 hbar^2/(8 m a^2); far below Vc the low-energy
# exact/Born amplitude ratio is 3(tan g/g - 1)/g^2 = 1 + 2 g^2/5 + ...
# Symbols: c = hbar^2/(2m) in eV nm^2, g^2 = V a^2/c, x_in = In fraction,
# dU = potential difference between the two cation species.
# Lengths are in nm, energies in eV, times in s unless a label says otherwise.
import numpy as np
import sympy as sp
from scipy import constants as C
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import gamma, spherical_jn, spherical_yn

pi = np.pi
hbar = C.hbar / C.e
c_free = C.hbar**2 / (2 * C.m_e) / C.e * 1e18
mass, a, dU, x_in, T = 0.041, 0.25, 0.6, 0.53, 300.0
lattice, gap = 0.587, 0.74
c = c_free / mass
kT = C.k * T / C.e
scale = c / a**2
Vc = pi**2 * scale / 4
g2 = dU / scale


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


def amplitude_ratio(strength):
    """Exact/Born zero-energy amplitude; positive strength means a well."""
    g = np.sqrt(abs(strength))
    if strength > 0:
        return 3 * (np.tan(g) / g - 1) / g**2
    return 3 * (1 - np.tanh(g) / g) / g**2


# Zero-energy radial equation integrated from the centre to the well edge.
def edge_values(strength):
    sol = solve_ivp(lambda r, y: [y[1], -strength * y[0]], (0, 1), [0, 1],
                    rtol=1e-10, atol=1e-12)
    return sol.y[:, -1]


critical = brentq(lambda s: edge_values(s)[1], 1.0, 4.0)
assert abs(critical * scale / Vc - 1) < 1e-7
for strength in (g2, -g2, 1.5):
    u, du = edge_values(strength)
    length = 1 - u / du
    assert abs(-3 * length / strength / amplitude_ratio(strength) - 1) < 1e-6

# Direct diagonalization just below and above threshold in a large box.
step = 0.01
r = step * np.arange(1, 6000)
inside = np.where(r < 1 - step / 2, 1.0, 0.0)
inside[np.argmin(abs(r - 1))] = 0.5


def lowest_level(strength):
    return eigh_tridiagonal(2 / step**2 - strength * inside,
                            -np.ones(len(r) - 1) / step**2,
                            eigvals_only=True, select='i',
                            select_range=(0, 0))[0]


above = 1.10 * pi**2 / 4


def matching(kappa):
    K = np.sqrt(above - kappa**2)
    return K / np.tan(K) + kappa


kappa = brentq(matching, 1e-6, 0.5)
assert lowest_level(0.97 * pi**2 / 4) > 0
assert abs(lowest_level(above) / (-kappa**2) - 1) < 0.01

# Symbolic expansion of the exact amplitude ratio.
z = sp.symbols('z', positive=True)
tangent = sp.series(sp.tan(z), z, 0, 8).removeO()
expansion = sp.expand(3 * (tangent / z - 1) / z**2)
assert expansion.coeff(z, 0) == 1
assert expansion.coeff(z, 2) == sp.Rational(2, 5)


# Finite-energy Born amplitude and exact partial-wave cross-section.
def born_amplitude(q):
    y = q * a
    form = 1.0 if y < 1e-5 else 3 * spherical_jn(1, y) / y
    return dU * a**3 / (3 * c) * form


def born_cross(k, transport=False):
    def integrand(mu):
        weight = 1 - mu if transport else 1.0
        q = k * np.sqrt(max(0.0, 2 * (1 - mu)))
        return 2 * pi * born_amplitude(q)**2 * weight
    return quad(integrand, -1, 1)[0]


def exact_cross(k):
    K = np.sqrt(k**2 + dU / c)
    total = 0.0
    for l in range(4):
        ji, dji = spherical_jn(l, K*a), spherical_jn(l, K*a, derivative=True)
        jo, djo = spherical_jn(l, k*a), spherical_jn(l, k*a, derivative=True)
        yo, dyo = spherical_yn(l, k*a), spherical_yn(l, k*a, derivative=True)
        tan_d = (k*djo*ji - K*jo*dji) / (k*dyo*ji - K*yo*dji)
        total += (2*l + 1) * tan_d**2 / (1 + tan_d**2)
    return 4 * pi * total / k**2


k_T = np.sqrt(kT / c)
ratio = amplitude_ratio(g2)
cross_ratio = exact_cross(k_T) / born_cross(k_T)
assert abs(cross_ratio - ratio**2) < 1e-3

# Random-alloy variance and single-site correction.
well, barrier = (1 - x_in) * dU, x_in * dU
variance = x_in * well**2 + (1 - x_in) * barrier**2
assert abs(variance - x_in * (1 - x_in) * dU**2) < 1e-12
alloy_amp = (well * amplitude_ratio(well / scale)
             + barrier * amplitude_ratio(-barrier / scale)) / dU
assert abs(alloy_amp - 1 - 0.4 * g2 * (1 - 2*x_in)) < 0.2 * g2**2

# Born alloy rate, mean free path and thermal mobility.
density = 4 / lattice**3
volume = 4 * pi * a**3 / 3
sigma = 4 * pi * born_amplitude(0)**2
mfp = 1 / (density * x_in * (1 - x_in) * sigma)
speed = 2 * c * k_T / hbar
tau_T = mfp / speed
disorder = density * variance * volume**2
golden_rate = 2 * pi / hbar * disorder * k_T / (4 * pi**2 * c)
assert abs(golden_rate * tau_T - 1) < 1e-9
mob_unit = 2 * c / hbar**2 * 1e-14
tau_mean = tau_T / gamma(2.5)
mobility = mob_unit * tau_mean


def tau_numeric(t):
    k = k_T * np.sqrt(t)
    rate = density * x_in * (1-x_in) * born_cross(k, True) * 2*c*k/hbar
    return 1 / rate


top = quad(lambda t: t**1.5 * np.exp(-t) * tau_numeric(t) / tau_T,
           1e-8, 35, epsabs=1e-7, epsrel=1e-6)[0]
bottom = quad(lambda t: t**1.5 * np.exp(-t), 0, 35)[0]
assert abs(mob_unit * tau_T * top / bottom / mobility - 1) < 0.01
assert k_T * mfp > 100

# Momentum-space kernel: parabolic band, then 1/E_q with the nonparabolic energy.
# The second leaves out band mixing, so its shifts are artefacts and do not estimate
# the effect of nonparabolicity. The consistent two-band Green function at the band
# edge is 1/(c q^2), which returns the parabolic threshold and amplitude for a well
# acting on the conduction orbital alone.
ds = 0.02
s = ds * (np.arange(100000) + 0.5)
wave = (np.arange(1, 21) - 0.5) * pi
S = np.array([(np.sinc((s-q)/pi) - np.sinc((s+q)/pi)) / np.sqrt(2)
              for q in wave])
b = np.sqrt(2) * np.sin(wave) / wave**2


def kernel(energy):
    return 2 / pi * ds * (S / energy) @ S.T


def kernel_threshold(matrix):
    return 1 / np.linalg.eigvalsh(matrix)[-1]


def kernel_ratio(matrix):
    return 3 * b @ np.linalg.solve(np.eye(len(b)) - dU * matrix, b)


parabolic = scale * s**2
alpha = (1 - mass)**2 / gap
kane = 2 * parabolic / (1 + np.sqrt(1 + 4 * alpha * parabolic))
assert np.max(abs(kane * (1 + alpha * kane) / parabolic - 1)) < 1e-9
K_par, K_kane = kernel(parabolic), kernel(kane)
assert abs(kernel_threshold(K_par) / Vc - 1) < 1e-3
assert abs(kernel_ratio(K_par) / ratio - 1) < 1e-3
Vc_kane, ratio_kane = kernel_threshold(K_kane), kernel_ratio(K_kane)
assert abs(kernel_threshold(K_kane[:10, :10]) / Vc_kane - 1) < 0.01
assert dU < Vc_kane < Vc and ratio_kane > ratio
Vc_free = Vc * mass
ratio_free = amplitude_ratio(g2 / mass)

# Choice of volume, degeneracy and confinement.
cell_radius = (3 / (4 * pi * density))**(1 / 3)
mobility_cell = mobility * (volume * density)**2
carrier = 1e18 * 1e-21
k_F = (3 * pi**2 * carrier)**(1 / 3)
E_F = c * k_F**2
mobility_F = mob_unit * mfp * hbar / (2 * c * k_F)
width = 10.0
overlap = quad(lambda y: (2/width * np.sin(pi*y/width)**2)**2, 0, width)[0]
assert abs(overlap - 1.5 / width) < 1e-9
rate_2d = disorder * overlap / (2 * c * hbar)
mobility_2d = mob_unit / rate_2d

# Polar optical phonon absorption at E = kT, by angular golden-rule quadrature.
phonon, eps_inf, eps_static = 0.034, 11.6, 13.9
contrast = 1 / eps_inf - 1 / eps_static
coulomb = C.e / C.epsilon_0 * 1e9
occupation = 1 / np.expm1(phonon / kT)
k_final = np.sqrt((kT + phonon) / c)
inverse_q2 = quad(lambda mu: 0.5 / (k_T**2 + k_final**2
                                    - 2*k_T*k_final*mu), -1, 1)[0]
phonon_rate = (2*pi/hbar * coulomb*phonon*contrast/2 * occupation
               * k_final/(4*pi**2*c) * inverse_q2)
froehlich = coulomb * contrast / (8*pi*phonon) * np.sqrt(phonon/c)
phonon_formula = (2*froehlich*phonon/hbar*occupation*np.sqrt(phonon/kT)
                  * np.arcsinh(np.sqrt(kT/phonon)))
assert abs(phonon_rate / phonon_formula - 1) < 1e-6

show("Effective mass", mass, "m0")
show("Well radius a", a, "nm")
show("Species difference dU", dU, "eV")
show("In fraction", x_in)
show("Temperature", T, "K")
show("Lattice constant, rough input", lattice, "nm")
show("Band gap, rough input", gap, "eV")
show("c = hbar^2/(2m)", c, "eV nm^2")
show("c/a^2", scale, "eV")
show("Binding threshold Vc", Vc, "eV")
show("Vc from radial integration", critical * scale, "eV")
show("Vc/dU", Vc / dU)
show("Strength g^2 at 0.6 eV", g2)
show("Strength g at 0.6 eV", np.sqrt(g2))
show("Born scattering length magnitude", born_amplitude(0), "nm")
show("Exact scattering length magnitude", born_amplitude(0)*ratio, "nm")
show("Well amplitude correction", 100 * (ratio - 1), "%")
show("Leading correction 2g^2/5", 40 * g2, "%")
show("Barrier amplitude correction", 100*(amplitude_ratio(-g2)-1), "%")
show("Well cross-section correction at E=kT", 100*(cross_ratio-1), "%")
show("In-site well depth", well, "eV")
show("Ga-site barrier height", barrier, "eV")
show("Alloy single-site rate correction", 100*(alloy_amp**2-1), "%")
show("Thermal energy kT", kT, "eV")
show("Wave number at kT", k_T, "1/nm")
show("ka at kT", k_T * a)
show("Cation density", density, "1/nm^3")
show("Born cross-section of 0.6 eV well", sigma, "nm^2")
show("Alloy mean free path", mfp, "nm")
show("k times mean free path at kT", k_T * mfp)
show("Energy where k times mean free path is 1", c/mfp**2*1e6, "ueV")
show("Alloy relaxation time at kT", tau_T*1e12, "ps")
show("Maxwell-averaged relaxation time", tau_mean*1e12, "ps")
show("Alloy-limited mobility, 3D, parabolic band", mobility, "cm2/Vs")
show("Nonparabolicity alpha", alpha, "1/eV")
show("Binding threshold, no band mixing (artefact)", Vc_kane, "eV")
show("Amplitude correction, no band mixing (artefact)", 100*(ratio_kane-1), "%")
show("Cross-section correction, no band mixing (artefact)", 100*(ratio_kane**2-1), "%")
show("Free-mass binding threshold", Vc_free, "eV")
show("Free-mass amplitude correction", 100*(ratio_free-1), "%")
show("Sphere volume times cation density", volume * density)
show("One-cation-cell sphere radius", cell_radius, "nm")
show("Mobility with one-cell volume, parabolic band", mobility_cell, "cm2/Vs")
show("Degenerate example density", carrier * 1e21, "cm^-3")
show("Fermi energy, parabolic", E_F, "eV")
show("alpha times Fermi energy", alpha * E_F)
show("Degenerate alloy mobility, T=0 formula, parabolic band", mobility_F, "cm2/Vs")
show("Channel width", width, "nm")
show("Alloy mobility in 2D channel, parabolic band", mobility_2d, "cm2/Vs")
show("Phonon energy, rough input", phonon, "eV")
show("High-frequency permittivity, rough input", eps_inf)
show("Static permittivity, rough input", eps_static)
show("Alloy scattering rate at kT", 1e-12/tau_T, "1/ps")
show("Polar phonon absorption rate at kT", phonon_rate*1e-12, "1/ps")
show("Phonon/alloy rate ratio at kT", phonon_rate * tau_T)
print("OK")
```

Output:

```
Effective mass: 0.041 m0
Well radius a: 0.25 nm
Species difference dU: 0.6 eV
In fraction: 0.53
Temperature: 300 K
Lattice constant, rough input: 0.587 nm
Band gap, rough input: 0.74 eV
c = hbar^2/(2m): 0.92926 eV nm^2
c/a^2: 14.868 eV
Binding threshold Vc: 36.686 eV
Vc from radial integration: 36.686 eV
Vc/dU: 61.143
Strength g^2 at 0.6 eV: 0.040355
Strength g at 0.6 eV: 0.20088
Born scattering length magnitude: 0.0033629 nm
Exact scattering length magnitude: 0.0034181 nm
Well amplitude correction: 1.641 %
Leading correction 2g^2/5: 1.6142 %
Barrier amplitude correction: -1.5882 %
Well cross-section correction at E=kT: 3.3064 %
In-site well depth: 0.282 eV
Ga-site barrier height: 0.318 eV
Alloy single-site rate correction: -0.18032 %
Thermal energy kT: 0.025852 eV
Wave number at kT: 0.16679 1/nm
ka at kT: 0.041698
Cation density: 19.776 1/nm^3
Born cross-section of 0.6 eV well: 0.00014211 nm^2
Alloy mean free path: 1428.4 nm
k times mean free path at kT: 238.25
Energy where k times mean free path is 1: 0.45545 ueV
Alloy relaxation time at kT: 3.033 ps
Maxwell-averaged relaxation time: 2.2816 ps
Alloy-limited mobility, 3D, parabolic band: 97874 cm2/Vs
Nonparabolicity alpha: 1.2428 1/eV
Binding threshold, no band mixing (artefact): 6.2864 eV
Amplitude correction, no band mixing (artefact): 10.142 %
Cross-section correction, no band mixing (artefact): 21.313 %
Free-mass binding threshold: 1.5041 eV
Free-mass amplitude correction: 65.462 %
Sphere volume times cation density: 1.2944
One-cation-cell sphere radius: 0.2294 nm
Mobility with one-cell volume, parabolic band: 1.6398e+05 cm2/Vs
Degenerate example density: 1e+18 cm^-3
Fermi energy, parabolic: 0.088938 eV
alpha times Fermi energy: 0.11053
Degenerate alloy mobility, T=0 formula, parabolic band: 70147 cm2/Vs
Channel width: 10 nm
Alloy mobility in 2D channel, parabolic band: 46051 cm2/Vs
Phonon energy, rough input: 0.034 eV
High-frequency permittivity, rough input: 11.6
Static permittivity, rough input: 13.9
Alloy scattering rate at kT: 0.32971 1/ps
Polar phonon absorption rate at kT: 1.979 1/ps
Phonon/alloy rate ratio at kT: 6.0022
OK
```
